## Question: Where does the E1 resonant amplitude come from, and why does it stop at the second satellite of a Dy helix?

I am trying to understand resonant elastic X-ray scattering from a Dy helix at the $M_5$ edge. The electric-dipole (E1) amplitude of an ion with moment direction $\mathbf m$ is quoted as

$$f=(\mathbf e'^*\!\cdot\mathbf e)F^{(0)}-i(\mathbf e'^*\!\times\mathbf e)\cdot\mathbf m\,F^{(1)}+(\mathbf e'^*\!\cdot\mathbf m)(\mathbf e\cdot\mathbf m)F^{(2)} .$$

How does this follow from second-order perturbation theory? Why is the $F^{(1)}$ term absent for σ→σ′? And why does a spiral of wavevector $\tau$ give satellites up to $2\tau$ for E1, but up to $4\tau$ for E2?

## Answer

The amplitude is a sum of three projectors, one for each change of angular momentum along $\mathbf m$. Each projector is a polynomial of degree two in $\mathbf m$, and this degree limits the harmonics.

### 1. Premises

- The incident wave varies as $\mathbf e\,e^{i(\mathbf k\cdot\mathbf r-\omega t)}$. Primes mark the scattered wave, and $|\mathbf k'|=|\mathbf k|$.
- Only the resonant second-order term is kept, in the dipole approximation. At $M_5$ its intermediate states $|n\rangle$ have a $3d_{5/2}$ electron promoted to the $4f$ shell.
- The ion's Hamiltonian $H$ commutes with $J_m=\mathbf J\cdot\mathbf m$, and the ground state $|g\rangle$ is an eigenstate of $J_m$. All intermediate states share one width $\Gamma$.
- Ions differ by a rotation that carries one $\mathbf m$ into another.
- Scattering is kinematic: every layer sees the same incident amplitude.

With $\mathbf R=\sum_j\mathbf r_j$ the sum of the electron positions relative to the nucleus, and $K$ a factor independent of polarisation and $\mathbf m$,

$$f=K\langle g|(\mathbf e'^*\!\cdot\mathbf R)\,G\,(\mathbf e\cdot\mathbf R)|g\rangle,\qquad G=\sum_n\frac{|n\rangle\langle n|}{\hbar\omega-E_n+E_g+i\Gamma/2}.$$

### 2. Three amplitudes survive

Choose unit vectors $\mathbf u,\mathbf v$ with $\mathbf u\times\mathbf v=\mathbf m$ and define

$$\hat{\mathbf e}_{\pm1}=\mp\frac{\mathbf u\pm i\mathbf v}{\sqrt2},\qquad \hat{\mathbf e}_0=\mathbf m,\qquad R_q=\hat{\mathbf e}_q\cdot\mathbf R .$$

These vectors are orthonormal, so $\mathbf e=\sum_q\hat{\mathbf e}_q(\hat{\mathbf e}_q^*\cdot\mathbf e)$. Since $\mathbf R$ is Hermitian,

$$\mathbf e\cdot\mathbf R=\sum_q(\hat{\mathbf e}_q^*\cdot\mathbf e)R_q,\qquad \mathbf e'^*\!\cdot\mathbf R=\sum_q(\mathbf e'^*\!\cdot\hat{\mathbf e}_q)R_q^\dagger .$$

The commutator $[J_m,R_q]=\hbar qR_q$ shows that $R_q$ raises $J_m$ by $q\hbar$. The operator $G$ conserves $J_m$. Hence $\langle g|R_{q'}^\dagger GR_q|g\rangle=0$ for $q'\ne q$, and

$$f=\sum_{q=-1}^{1}F_q\,(\mathbf e'^*\!\cdot\hat{\mathbf e}_q)(\hat{\mathbf e}_q^*\cdot\mathbf e),\qquad F_q=K\langle g|R_q^\dagger GR_q|g\rangle .$$

In the notation with the multipole order written out, $F_q$ is $F_{1q}$.

### 3. The vector form

Use $u_iu_j+v_iv_j=\delta_{ij}-m_im_j$ and $u_iv_j-v_iu_j=\epsilon_{ijk}m_k$. Then

$$(\hat{\mathbf e}_{\pm1})_i(\hat{\mathbf e}_{\pm1}^*)_j=\tfrac12\left(\delta_{ij}-m_im_j\mp i\epsilon_{ijk}m_k\right).$$

Contracting with $e'^*_ie_j$ turns the last term into $\mp\tfrac i2(\mathbf e'^*\!\times\mathbf e)\cdot\mathbf m$. Collecting terms gives the quoted amplitude with

$$F^{(0)}=\frac{F_{1}+F_{-1}}2,\quad F^{(1)}=\frac{F_{1}-F_{-1}}2,\quad F^{(2)}=\frac{2F_0-F_1-F_{-1}}2 .$$

### 4. Polarisation channels of the helix

Let the helix axis and $\mathbf Q=\mathbf k'-\mathbf k$ both lie along $\hat{\mathbf z}$. The scattering plane is $xz$, and $\theta$ is the angle between $\mathbf k$ and the layers:

$$\hat{\mathbf k}=(\cos\theta,0,-\sin\theta),\qquad \hat{\mathbf k}'=(\cos\theta,0,\sin\theta).$$

Take $\boldsymbol\sigma=\boldsymbol\sigma'=\hat{\mathbf y}$, $\boldsymbol\pi=\hat{\mathbf k}\times\boldsymbol\sigma=(\sin\theta,0,\cos\theta)$ and $\boldsymbol\pi'=\hat{\mathbf k}'\times\boldsymbol\sigma=(-\sin\theta,0,\cos\theta)$.

All moments in a layer are parallel. Layer $n$ lies at $z_n=nd$ and has $\mathbf m=(\cos\phi,\sin\phi,0)$ with $\phi=\tau nd$. Substitution gives

$$\begin{aligned}
f_{\sigma\to\sigma'}&=F^{(0)}+F^{(2)}\sin^2\phi,\\
f_{\sigma\to\pi'}&=iF^{(1)}\cos\theta\cos\phi-F^{(2)}\sin\theta\sin\phi\cos\phi,\\
f_{\pi\to\sigma'}&=-iF^{(1)}\cos\theta\cos\phi+F^{(2)}\sin\theta\sin\phi\cos\phi,\\
f_{\pi\to\pi'}&=F^{(0)}\cos2\theta-iF^{(1)}\sin2\theta\sin\phi-F^{(2)}\sin^2\theta\cos^2\phi .
\end{aligned}$$

The $F^{(1)}$ term is absent in σ→σ′ because $\boldsymbol\sigma\times\boldsymbol\sigma=0$.

### 5. Satellites

Write $f=\sum_pc_pe^{ip\phi}$. The amplitude of $N$ layers is

$$A(Q)=\sum_{n=0}^{N-1}f_ne^{-iQnd}=\sum_pc_p\sum_{n=0}^{N-1}e^{i(p\tau-Q)nd}.$$

At $Q=p\tau+2\pi l/d$, with $l$ an integer, the inner sum for harmonic $p$ equals $N$. For another harmonic $p'$ the geometric series is bounded by $1/|\sin[(p'-p)\tau d/2]|$, provided $(p'-p)\tau d$ is not a multiple of $2\pi$. Thus $|A|^2/N^2\to|c_p|^2$ as $N\to\infty$.

Expanding the sines and cosines gives

| channel | $c_0$ | $c_{\pm1}$ | $c_{\pm2}$ |
|---|---|---|---|
| σ→σ′ | $F^{(0)}+\frac12F^{(2)}$ | $0$ | $-\frac14F^{(2)}$ |
| σ→π′ | $0$ | $\frac i2F^{(1)}\cos\theta$ | $\pm\frac i4F^{(2)}\sin\theta$ |
| π→σ′ | $0$ | $-\frac i2F^{(1)}\cos\theta$ | $\mp\frac i4F^{(2)}\sin\theta$ |
| π→π′ | $F^{(0)}\cos2\theta-\frac12F^{(2)}\sin^2\theta$ | $\mp\frac12F^{(1)}\sin2\theta$ | $-\frac14F^{(2)}\sin^2\theta$ |

The first satellite therefore measures $F^{(1)}$ and the second measures $F^{(2)}$. Summed over outgoing polarisation, the intensities per $N^2$ are

$$I_1^\sigma=\tfrac14|F^{(1)}|^2\cos^2\theta_1,\qquad I_2^\sigma=\tfrac1{16}|F^{(2)}|^2(1+\sin^2\theta_2),$$

$$\frac{I_1^\pi}{I_1^\sigma}=1+4\sin^2\theta_1,\qquad \frac{I_2^\pi}{I_2^\sigma}=\sin^2\theta_2 ,$$

where $\theta_p$ is the angle at satellite $p$. The second line holds for nonzero $F^{(1)}$ and $F^{(2)}$, respectively.

### 6. Why E2 reaches $4\tau$

For a pure electric multipole of order $L$, the transition operator has $2L+1$ spherical components. The argument of section 2 then gives

$$f=v'^\dagger\Big(\sum_{M=-L}^{L}F_{LM}P_M\Big)v .$$

Here $v,v'$ hold the components of the incoming and outgoing fields, and $P_M$ projects on eigenvalue $M$ of $\mathbf S\cdot\mathbf m$. The $\mathbf S$ are the dimensionless angular-momentum matrices of order $L$. Their $2L+1$ eigenvalues are distinct, so

$$P_M=\prod_{M'\ne M}\frac{\mathbf S\cdot\mathbf m-M'}{M-M'},\qquad \mathbf S\cdot\mathbf m=\tfrac12\left(S_+e^{-i\phi}+S_-e^{i\phi}\right).$$

This polynomial has degree $2L$, and each factor changes the harmonic by at most one. Hence $|p|\le2L$: two for E1, four for E2.

The bound is reached for E2. The harmonic $e^{4i\phi}$ comes from $(S_-/2)^4$ with coefficient

$$a=\sum_M\frac{F_{2M}}{\prod_{M'\neq M}(M-M')}=\frac{F_{22}-4F_{21}+6F_{20}-4F_{2,-1}+F_{2,-2}}{24}.$$

The field components are those of $e_ik_j$, with $\hat{\mathbf k}$ a unit vector, in normalised symmetric traceless tensors about $\hat{\mathbf z}$. The trace vanishes because $\mathbf e\cdot\mathbf k=0$. For σ→σ′,

$$v_2=\tfrac12(e_x-ie_y)(\hat k_x-i\hat k_y)=-\tfrac i2\cos\theta,\qquad v'^*_{-2}=-\tfrac i2\cos\theta .$$

With $\langle-2|S_-^4|2\rangle=24$,

$$c_4=\frac{24a}{16}\left(-\frac{\cos^2\theta}4\right)=-\frac{\cos^2\theta}{64}\left(F_{22}-4F_{21}+6F_{20}-4F_{2,-1}+F_{2,-2}\right).$$

It is nonzero whenever the bracket and $\cos\theta$ are nonzero.

### 7. Numerical illustration: a model Dy helix at $M_5$

Assume a photon energy of 1300 eV, a layer spacing of 2.8 Å and 12 layers per turn. The wavelength is $\lambda=$ 9.54 Å and the helix period is $\Lambda=2\pi/\tau=$ 33.6 Å. For satellites of the direct beam ($l=0$), $Q=(4\pi/\lambda)\sin\theta_p=p\tau$ gives

$$\sin\theta_p=\frac{p\lambda}{2\Lambda}.$$

The angles are $\theta_1=$ 8.16° and $\theta_2=$ 16.5°. Changing the incident polarisation from σ to π multiplies the first satellite by 1.08 and the second by 0.0806, whatever the nonzero values of $F^{(1)}$ and $F^{(2)}$.

To compare the two satellites, assume $F_1:F_0:F_{-1}=$ 1 : 2 : 6, with a common complex factor that cancels. In units of that factor, $F^{(1)}=$ −2.50 and $F^{(2)}=$ −1.50. For incident σ light,

$$\frac{I_2^\sigma}{I_1^\sigma}=\frac{|F^{(2)}|^2(1+\sin^2\theta_2)}{4|F^{(1)}|^2\cos^2\theta_1}$$

equals 0.0993. The position $3\tau$ is also within geometric reach, since $\sin\theta_3=$ 0.426 is below 1, but the E1 amplitude there has $c_3=0$.